# A gain mismatch can make the high-low interface-state density negative

**Q:** I have worked through the synthetic readings you gave me for a silicon capacitor, and they point to something strange at the interface. The high-low subtraction gives a density of about $-1.23\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$. A negative density must mean states that respond the wrong way, perhaps centres that capture electrons in pairs.

**A:** Before we interpret the sign, tell me what you subtracted.

**Q:** All capacitances are per unit area. The oxide has $C_{ox}=345.31\ \mathrm{nF/cm^2}$. At a surface potential of $-0.2$ V, the slow-ramp channel reads $132.965$ and the 1 MHz channel $133.708\ \mathrm{nF/cm^2}$. I removed the oxide from each reading with

$$F(C)=\frac{C\,C_{ox}}{C_{ox}-C},$$

which gave $216.22$ and $218.20\ \mathrm{nF/cm^2}$. The difference is $-1.97\ \mathrm{nF/cm^2}$, and I divided it by $q$.

**A:** The arithmetic is right. Let us see what $F$ assumes. The substrate is n-type, and I count the surface potential $\psi$ positive in accumulation. Let $Q$ be the gate charge that balances the semiconductor and the interface states together. Apart from a constant, the gate voltage is $V=\psi+Q/C_{ox}$. With $X=dQ/d\psi$,

$$C=\frac{dQ}{dV}=\frac{dQ/d\psi}{1+(dQ/d\psi)/C_{ox}}=\frac{C_{ox}X}{C_{ox}+X}.$$

Multiplying out gives $C\,C_{ox}=X(C_{ox}-C)$, so $X=F(C)$. On a slow ramp the states follow, and $X=C_s+C_{it}$, where $C_s$ belongs to the semiconductor and $C_{it}$ to the states. At high frequency the states are frozen, and $X=C_s$. Thus

$$C_L=\frac{C_{ox}(C_s+C_{it})}{C_{ox}+C_s+C_{it}},\qquad C_H=\frac{C_{ox}C_s}{C_{ox}+C_s},\qquad F(C_L)-F(C_H)=C_{it}.$$

A change $d\psi$ moves the Fermi level through the states by $q\,d\psi$. If their density $D$ is nearly constant over a few $kT$, the charge changes by $qD\,d\psi$, so $C_{it}=qD$ with $D$ per $\mathrm{cm^2}$ and per eV.

**Q:** That assumes ordinary states. If two electrons attract each other at a centre, could its charge not fall when the Fermi level rises?

**A:** Not in equilibrium. Let a centre have configurations $s$ with $n_s$ electrons and energy $E_s$. Its mean occupancy is

$$\langle n\rangle=\frac{\sum_s n_s w_s}{\sum_s w_s},\qquad w_s=e^{-(E_s-\mu n_s)/kT},\qquad \frac{dw_s}{d\mu}=\frac{n_s w_s}{kT}.$$

Differentiating the numerator gives $\langle n^2\rangle/kT$. Differentiating the denominator gives $-\langle n\rangle^2/kT$. Hence

$$\frac{d\langle n\rangle}{d\mu}=\frac{\langle n^2\rangle-\langle n\rangle^2}{kT}\ge 0.$$

The energies $E_s$ may contain any interaction. For a pairing energy of $-0.3$ eV at 300 K, the peak slope is 3.99 times that of an ordinary level. The reason is that the occupancy switches almost directly between 0 and 2, with variance close to 1, while a single level has a largest variance of $1/4$. The same two-electron centre with no pairing energy gives a factor of 2, so for identical centres pairing about doubles the peak of the capacitance. If the centres are spread uniformly over a wide range of energy, the peaks merge and the capacitance does not depend on the pairing energy. In neither case is it negative. This holds for centres that act independently of one another. A very dense sheet of identical centres, of order $10^{13}\ \mathrm{cm^{-2}}$, that repel each other can have a negative $dQ/d\psi$ in equilibrium. That lifts the slow capacitance above $C_{ox}$; it does not push it below the high-frequency one, as your readings do.

**Q:** That settles the static response. Could a slow response make the high-frequency reading the larger one?

**A:** Not for relaxation about equilibrium without dc current. Collect the small charges in the states into a vector $\mathbf y$, and let $v$ be the small gate voltage. The energy, with the work of the voltage source included, is quadratic:

$$W=\tfrac12\mathbf y^TK\mathbf y-v\,\mathbf b^T\mathbf y-\tfrac12C_\infty v^2 .$$

The charges relax down its slope, $R\,\dot{\mathbf y}=-\partial W/\partial\mathbf y=-K\mathbf y+v\mathbf b$. The gate charge is $-\partial W/\partial v=\mathbf b^T\mathbf y+C_\infty v$. Stability makes the symmetric matrix $K$ positive, and dissipation makes the symmetric matrix $R$ positive.

Set $\mathbf z=R^{1/2}\mathbf y$. Then $\dot{\mathbf z}=-M\mathbf z+vR^{-1/2}\mathbf b$, with $M=R^{-1/2}KR^{-1/2}$. Let $M$ have eigenvalues $\lambda_m>0$, and let $\beta_m$ be the components of $R^{-1/2}\mathbf b$ along its eigenvectors. For a signal $e^{i\omega t}$, each mode contributes $\beta_m^2/(\lambda_m+i\omega)$ to the charge per volt. The measured capacitance is the real part,

$$C(\omega)=C_\infty+\sum_m\frac{\beta_m^2\lambda_m}{\lambda_m^2+\omega^2},$$

and it cannot rise with frequency. An inductive response escapes this argument. A branch with resistance $R_b$ and inductance $L_b$ has admittance $1/(R_b+i\omega L_b)\approx1/R_b-i\omega L_b/R_b^2$ at low frequency, which subtracts $L_b/R_b^2$ from the capacitance. This branch also conducts dc current, which we excluded. Inductance in series with the capacitor, as in the leads, passes no dc current and can still raise the high-frequency reading. It is not relaxation, so the argument does not cover it, and it must be kept small or corrected.

**Q:** Then the true $C_L$ cannot lie below the true $C_H$, yet my readings do exactly that. What did you do to them?

**A:** I multiplied the slow-ramp reading by $0.99$. The model has an ordinary, uniform density of $+1\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$.

**Q:** One percent? I would expect one percent of error in the density.

**A:** The error is one percent of the whole capacitance, while the signal is a small difference. Write the slow reading as $(1+e)C_L$ and let $X=C_s+C_{it}$. Substitute $C_L$ into $F$ and multiply numerator and denominator by $C_{ox}+X$:

$$F\big((1+e)C_L\big)=\frac{(1+e)C_{ox}^2X}{C_{ox}(C_{ox}+X)-(1+e)C_{ox}X}=\frac{(1+e)X}{1-eX/C_{ox}} .$$

Subtracting $X$ leaves the numerator $(1+e)X-X+eX^2/C_{ox}=eX(1+X/C_{ox})$. Since $F(C_H)=X-C_{it}$, the apparent density obeys

$$qD_{app}=C_{it}+\frac{eX(1+X/C_{ox})}{1-eX/C_{ox}} .$$

As long as the slow reading stays below $C_{ox}$, the size of the error grows with $X$, which here is nearly all semiconductor capacitance.

**Q:** Where does $C_s$ come from in your model?

**A:** From Poisson's equation with $10^{17}\ \mathrm{cm^{-3}}$ ionized donors and Boltzmann electrons. Let $u$ be the local potential in units of $kT/q$, zero in the bulk. Then $u''=(e^u-1)/L_D^2$, where $L_D=\sqrt{\varepsilon_s kT/(q^2N)}=12.93$ nm for a relative permittivity of 11.7 at 300 K. Multiply by $u'$ and integrate from the bulk, where $u=u'=0$:

$$u'^2=\frac{2(e^u-u-1)}{L_D^2}.$$

The surface field times $\varepsilon_s$ is the balancing gate charge. Its derivative with respect to $\psi$, with $u$ now the surface value $q\psi/kT$, is

$$C_s=\frac{\varepsilon_s}{L_D}\,\frac{|e^u-1|}{\sqrt{2(e^u-u-1)}} .$$

At $\psi=-0.2$ V this is $218.19\ \mathrm{nF/cm^2}$. The states add $C_{it}=1.602$, so $X=219.79\ \mathrm{nF/cm^2}$ and $X/C_{ox}=0.6365$. With $e=-0.01$,

$$qD_{app}=1.602-\frac{0.01\times219.79\times1.6365}{1.0064}=1.602-3.574=-1.972\ \mathrm{nF/cm^2}.$$

Division by $q$ returns your $-1.23\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$.

**Q:** How small a mismatch is enough to turn the sign?

**A:** For $C<C_{ox}$ the slope $F'(C)=C_{ox}^2/(C_{ox}-C)^2$ is positive. The larger reading therefore gives the larger $F$, and $D_{app}$ is negative when $(1+e)C_L<C_H$. So we need

$$e<\frac{C_H}{C_L}-1=\frac{C_s(C_{ox}+X)-(C_{ox}+C_s)X}{(C_{ox}+C_s)X}
=-\frac{C_{ox}C_{it}}{(C_{ox}+C_s)(C_s+C_{it})},$$

where the terms $C_sX$ cancel and $X-C_s=C_{it}$. At $-0.2$ V the true capacitances are $134.308$ and $133.708\ \mathrm{nF/cm^2}$. They differ by $0.600$, so the threshold is $-0.600/134.308=-0.447\%$.

If $C_{it}\ll C_s\ll C_{ox}$, the threshold tends to $-C_{it}/C_s$. If $C_{it}\gg C_s$, it tends to $-C_{ox}/(C_{ox}+C_s)$, which is no longer small unless $C_s\gg C_{ox}$. A dirtier interface is harder to turn negative: for $10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$ at the same $\psi$, the threshold is $-4.19\%$. With no states at all, any negative $e$ suffices, and $-1\%$ gives $-2.21\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$.

**Q:** But my extracted density changes with bias. Surely a constant gain error would not draw a spectrum.

**A:** It does, because $X$ changes with bias. Here the true density is held at $1\times10^{10}$, and densities are in units of $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$:

| $\psi$ (V) | $C_s$ (nF/cm²) | threshold $e$ | $D_{app}$, $e=-1\%$ | $D_{app}$, $e=+1\%$ |
|---|---|---|---|---|
| −0.2 | 218.19 | −0.447% | −1.23 | 3.26 |
| −0.3 | 173.98 | −0.607% | −0.64 | 2.66 |
| −0.4 | 148.93 | −0.744% | −0.34 | 2.36 |

Deeper depletion lowers $C_s$ and hence the error, until holes begin to follow the slow ramp. In this model that matters from about $-0.7$ V, where they alone raise the extracted density by some 40%. The apparent spectrum is the flat true density plus a function of the semiconductor capacitance.

**Q:** The last column troubles me more. A positive mismatch triples the density, and nothing looks wrong.

**A:** Yes. The negative sign at least announces a fault, while its mirror image passes for a result. To first order the error is $eX(1+X/C_{ox})/q$. If you want it below 10% of $1\times10^{10}$ at $-0.2$ V, you need $|e|<0.160/(219.79\times1.6365)$, or about $0.04\%$.

**Q:** Could I blame the value of $C_{ox}$ instead? I usually take it from accumulation.

**A:** It changes the size but not the sign, as long as both readings stay below the value used. Suppose the slow and the high-frequency channel have gains $1+a$ and $1+b$ respectively, and $C_{ox}$ is read in the second. Scaling $C$ and $C_{ox}$ together by $1+b$ scales $F$ by $1+b$. Your density then carries that common factor, and the mismatch is $1+e=(1+a)/(1+b)$.

The accumulation reading is also below the true $C_{ox}$, because $C_s$ is finite. At 1.5 V above flat band, Fermi-Dirac statistics give $C_s\approx8.1\ \mathrm{\mu F/cm^2}$. A triangular-well estimate puts the electrons of the lowest subband about 1.5 nm from the oxide on average. Adding that distance in series lowers $C_s$ to about $3.7\ \mathrm{\mu F/cm^2}$. This counts part of the layer's extent twice, so I take it as a cautious estimate. The accumulation capacitance is then a fraction $3.7/(3.7+0.345)$, or roughly $0.9$, of $C_{ox}$. Using it changes $-1.23$ to about $-1.4\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$.

There is a trap at the other end of the sweep. The denominator $1-eX/C_{ox}$ vanishes at $X=C_{ox}/e$, where the slow reading reaches $C_{ox}$. Beyond it, a positive mismatch also gives a negative density. With the true $C_{ox}$ and Boltzmann statistics, this happens at 1.5 V above flat band for $e=3.73\%$. If you set $C_{ox}$ equal to the high-frequency accumulation reading, $F(C_H)$ is infinite at that bias and the extraction has no meaning there. Close to that bias, a small positive $e$ is enough to lift the slow reading above the $C_{ox}$ you use.

**Q:** How do I find $e$ on a real capacitor, where nobody tells me the true density?

**A:** Use a bias where the two true capacitances agree. From the expressions above,

$$\frac{C_L}{C_H}-1=\frac{(C_{ox}+C_s)X-C_s(C_{ox}+X)}{C_s(C_{ox}+X)}=\frac{C_{ox}C_{it}}{C_s(C_{ox}+C_s+C_{it})},$$

which becomes small in strong accumulation. If gain is the only error, the measured ratio there is then nearly $1+e$. In the model at 1.5 V above flat band it is $0.9900$. Dividing the slow reading at $-0.2$ V by this ratio, before rounding, restores $0.999\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$. The small deficit arises because I kept the states frozen at high frequency even in accumulation, so the ratio retained a trace of them.

**Q:** So a negative density proves a gain mismatch?

**A:** No. It shows that the readings violate the assumptions; a mismatch is one sufficient cause. For an area of $2\times10^{-4}\ \mathrm{cm^2}$ and a ramp of 0.1 V/s, the charging current at $-0.2$ V is 2.69 pA. A leakage of 27 fA opposing it imitates the same $-1\%$. Reverse the ramp and the charging current changes sign. If the leakage depends only on voltage, it does not, so averaging the two capacitances removes it.

A voltage offset of 9.4 mV between the curves also shifts the capacitance by 1% at this bias. Its effect fades in accumulation, where the curve is flat, while a gain error remains. A stray capacitance adds a constant instead of a factor. Two stable, low-loss reference capacitors of different values separate the two, provided both channels are linear.

**Q:** How close is your model to a real device?

**A:** A 10 nm oxide, $10^{17}\ \mathrm{cm^{-3}}$ doping and a density near $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ are rough values for a well-passivated Si/SiO₂ capacitor. Real densities usually rise towards the band edges, so the threshold there is larger in magnitude than for a flat density with the same midgap value.

Real states are also not perfectly frozen at 1 MHz. With an assumed capture cross-section $\sigma=10^{-16}\ \mathrm{cm^2}$ and thermal velocity $v=10^7$ cm/s, the capture time $\tau=1/(\sigma vn_s)$, with $n_s$ the surface electron density, gives $\omega\tau=144$ at $-0.2$ V. A level of occupancy $f$ responds as $f(1-f)/(1+i\omega\tau f)$. Since $dE=kT\,df/[f(1-f)]$ in magnitude, a uniform spectrum contributes

$$C_{it}\int_0^1\frac{df}{1+i\omega\tau f}=C_{it}\,\frac{\ln(1+i\omega\tau)}{i\omega\tau}.$$

Without any mismatch, this lowers the extracted density by 1.1%. The figure depends on the cross-section: $\sigma=10^{-15}\ \mathrm{cm^2}$ gives 10%. Nearer flat band $n_s$ rises and the loss grows, to 42% at $-0.1$ V for $\sigma=10^{-16}\ \mathrm{cm^2}$. For the area used above, a series resistance of 20 Ω lowers $C_H$ by only 0.0011% at $-0.2$ V, but by 0.0070% at the calibration bias, where it enters the channel ratio like a gain error. The loss grows as the square of resistance times area. After the ratio correction the density comes out low by about 1.3% for 20 Ω and by a third for 100 Ω, and it turns negative near 175 Ω. Correct for the resistance before you take the ratio. Lateral variation of the surface potential would alter the apparent spectrum, and I have not sized it. It cannot supply the negative sign by itself, because every patch has $C_L\ge C_H$ at the common gate voltage and the patches add in parallel.

**Q:** Then I should measure the channel ratio before I name a defect.

**A:** Yes, and do so when the density comes out positive too.

Numerical values quoted here were computed with a short program.
